# Appendix: Mott–Schottky resistance of a grain boundary in an acceptor-doped oxide

## 1. Premises, conventions and result

Consider a polycrystalline, acceptor-doped BaTiO$_3$ layer in an integrated capacitor. A flat grain boundary lies at $x=0$, and current flows along $x$. The following premises define the model.

- The boundary core is a plane of positive charge with no thickness and no resistance of its own.
- Each acceptor carries one negative elementary charge relative to the perfect lattice. The acceptors are immobile and have the uniform density $c_A$.
- The oxide is a linear, isotropic dielectric of permittivity $\varepsilon=\varepsilon_r\varepsilon_0$ without spontaneous polarization.
- On each side of the core there is a layer of width $\lambda^*$ in which the acceptors supply the whole charge density. This is the depletion approximation. Beyond the layer the grain is neutral.
- The current is carried by one species of charge $ze$, with $e>0$ and $z>0$. It is dilute and has a uniform diffusivity $D$ and a concentration $c_\infty$ in the grain interior.

The electrostatic potential $\phi$ is zero in the grain interior and equals $\phi_0>0$ at the core. Two dimensionless quantities are used throughout:

$$W(x)=\frac{ze\phi(x)}{kT},\qquad u=\frac{ze\phi_0}{kT}.$$

The boundary resistance $R_{gb}$ of a cross-section $A$ is expressed as the area-specific resistance $r_{gb}=R_{gb}A$, which has the unit $\Omega\,\mathrm{m}^2$. It comprises the layers on both sides of the core. The mean resistivity of these layers is called $\rho_{gb}$, and the resistivity of the grain interior is $\rho_{bulk}$.

The result is

$$\lambda^*=\sqrt{\frac{2\varepsilon\phi_0}{e\,c_A}},\qquad
\frac{\rho_{gb}}{\rho_{bulk}}\simeq\frac{e^{u}}{2u},\qquad
r_{gb}=2\lambda^*\rho_{gb}.$$

The sign $\simeq$ means that the ratio of the two sides tends to 1 as $u\to\infty$. For any $u>0$ the premises give

$$\frac{\rho_{gb}}{\rho_{bulk}}=F(u),\qquad F(u)=\int_0^1 e^{us^2}\,ds .$$

## 2. First derivation: Poisson's equation and local conduction

### Potential

For $0<x<\lambda^*$ the charge density is $-ec_A$, so Poisson's equation reads

$$\frac{d^2\phi}{dx^2}=\frac{e\,c_A}{\varepsilon}.$$

The interior has constant potential, and the layer edge carries no sheet charge. Therefore both $\phi$ and $d\phi/dx$ vanish at $x=\lambda^*$. Two integrations give

$$\phi(x)=\frac{e\,c_A}{2\varepsilon}(\lambda^*-x)^2 .$$

Setting $\phi(0)=\phi_0$ fixes the width $\lambda^*$ stated above, and the potential becomes

$$\phi(x)=\phi_0\left(1-\frac{x}{\lambda^*}\right)^2 .$$

The other side of the core is its mirror image.

### Carrier concentration

The electrochemical potential of a dilute carrier is

$$\tilde\mu=\mu^\circ+kT\ln\frac{c}{c^\circ}+ze\phi,$$

with a constant $\mu^\circ$ and a reference concentration $c^\circ$. In equilibrium $\tilde\mu$ is uniform. Comparing position $x$ with the grain interior gives

$$c(x)=c_\infty e^{-W(x)} .$$

Since $W>0$ in the layer, the positive carrier is depleted there.

### Current and resistance

A gradient of $\tilde\mu$ drives the current density

$$i=-\frac{\sigma}{ze}\frac{d\tilde\mu}{dx},\qquad \sigma(x)=\frac{(ze)^2D\,c(x)}{kT}.$$

Let the current be steady, and let the carrier exchange no charge with other species. Then $i$ is independent of $x$. The voltage across the boundary is the drop of $\tilde\mu/(ze)$ between the two layer edges.

The gradient of $\tilde\mu$ is already of first order in the applied voltage. To that order $\sigma(x)$ may therefore be taken at equilibrium, and

$$r_{gb}=\int_{-\lambda^*}^{\lambda^*}\frac{dx}{\sigma(x)}
=2\rho_{bulk}\int_0^{\lambda^*}e^{W(x)}\,dx .$$

With $s=1-x/\lambda^*$ the exponent is $W=us^2$, so that

$$r_{gb}=2\lambda^*\rho_{bulk}F(u).$$

Dividing by the total width $2\lambda^*$ gives $\rho_{gb}=\rho_{bulk}F(u)$.

### High barrier

Put $q=\sqrt u$ and $t=qs$. Then

$$F=\frac{G(q)}{q},\qquad G(q)=\int_0^q e^{t^2}\,dt .$$

Compare $G$ with the trial function

$$H(q)=\frac{e^{q^2}}{2q}\left(1+\frac{1}{2q^2}\right).$$

Their derivatives are

$$G'=e^{q^2},\qquad H'=e^{q^2}\left(1-\frac{3}{4q^4}\right).$$

Both functions diverge as $q\to\infty$, and $G'/H'\to1$. L'Hôpital's rule gives $G/H\to1$, which is the stated leading form $F\simeq e^u/(2u)$.

The rule applied to $(G-H)/(e^{q^2}q^{-5})$ gives the finite limit $3/8$. The difference $G-H$ is thus smaller than $H$ by a factor of order $q^{-4}=u^{-2}$, and

$$F(u)=\frac{e^u}{2u}\left[1+\frac{1}{2u}+O(u^{-2})\right].$$

The leading term has a direct reading. The field at the core has the magnitude $E_0=2\phi_0/\lambda^*$, and over the length

$$\ell=\frac{kT}{zeE_0}=\frac{\lambda^*}{2u}$$

a potential with this constant slope would change $W$ by one. Hence $r_{gb}\simeq2\ell\,\rho_{bulk}e^u$. The boundary has the resistance of two slabs of thickness $\ell$ whose resistivity is that of the oxide next to the core.

## 3. Second derivation: charged sheets and a random walk

This route solves neither Poisson's differential equation nor a problem with an applied voltage. It adds the fields of charged sheets, follows one carrier in thermal equilibrium, and obtains the resistance from the carrier's long-time diffusion.

### Potential from pairs of sheets

Divide the acceptors at $x>0$ into thin sheets. The sheet between $x'$ and $x'+dx'$ has the charge $-ec_A\,dx'$ per area. Overall neutrality allows each sheet to be paired with an equal positive charge on the core.

By Gauss's law such a pair has a field of magnitude $ec_A\,dx'/\varepsilon$ between its two planes and no field outside them. The pairs belonging to the other side of the core therefore contribute no field at $x>0$.

Relative to the grain interior, a pair with $x'>x$ raises the potential at $x$ by its field times the distance $x'-x$. A pair with $x'<x$ contributes nothing. The sum is

$$\phi(x)=\frac{ec_A}{\varepsilon}\int_x^{\lambda^*}(x'-x)\,dx'
=\frac{ec_A}{2\varepsilon}(\lambda^*-x)^2 .$$

At $x=0$ this equals $\phi_0$, which yields $\lambda^*=\sqrt{2\varepsilon\phi_0/(ec_A)}$.

### Mean time from one boundary to the next

Let identical boundaries follow one another with the spacing $d>2\lambda^*$. The function $W$ then has period $d$ and is symmetric about each core. A carrier starts at the core $x=0$. Let $\tau$ be the mean time until it first reaches one of the neighbouring cores at $x=\pm d$.

Let $\Theta(x)$ be the mean time for a start at $x$, with $\Theta(\pm d)=0$. During a short time $dt$ the carrier has the mean displacement $-DW'dt$ and the mean square displacement $2D\,dt$. The mean remaining time after this step is $\Theta(x)-dt$. Expanding $\Theta$ to second order in the displacement gives

$$D\,\Theta''-D\,W'\,\Theta'=-1,$$

or, after multiplication by $e^{-W}/D$,

$$\left(e^{-W}\Theta'\right)'=-\frac{e^{-W}}{D}.$$

At the core $W'$ jumps, while $W$ and $e^{-W}\Theta'$ are continuous. Since $\Theta$ is even in $x$, it follows that $\Theta'(0)=0$. Integrating twice with $\Theta(d)=0$ gives

$$\tau=\Theta(0)=\frac1D\int_0^d e^{W(y)}B(y)\,dy,\qquad B(y)=\int_0^y e^{-W(w)}\,dw .$$

The symmetry $W(d-y)=W(y)$ implies $B(y)+B(d-y)=B(d)$. Averaging the integral with its mirror image therefore replaces $B(y)$ by $B(d)/2$:

$$\tau=\frac{S\,B(d)}{2D},\qquad S=\int_0^d e^{W(y)}\,dy .$$

### From the walk to the resistance

Successive arrivals at a neighbouring core form a walk with independent steps $+d$ and $-d$ of equal probability. After $n$ steps the mean square displacement is $nd^2$, and for large $n$ the elapsed time divided by $n$ tends to $\tau$. The long-time diffusivity is therefore

$$D_{\mathrm{eff}}=\frac{d^2}{2\tau}=\frac{D\,d^2}{S\,B(d)} .$$

The equilibrium concentration averaged over a period is $\bar c=c_\infty B(d)/d$. For independent carriers the Nernst–Einstein relation connects long-time diffusion with the conductivity in a weak field:

$$\sigma_{\mathrm{eff}}=\frac{(ze)^2\,\bar c\,D_{\mathrm{eff}}}{kT}
=\frac{(ze)^2c_\infty D}{kT}\,\frac dS=\frac{d}{\rho_{bulk}S}.$$

The factor $B(d)$ has cancelled, because $\bar c$ and $\tau$ are both proportional to it.

One period has the area-specific resistance $d/\sigma_{\mathrm{eff}}=\rho_{bulk}S$. A period contains a neutral part of length $d-2\lambda^*$, where $W=0$, and two half-boundaries. With the parabola obtained from the pairs of sheets,

$$\rho_{bulk}S=\rho_{bulk}(d-2\lambda^*)+2\lambda^*\rho_{bulk}\int_0^1e^{us^2}ds .$$

The second term is $r_{gb}$, and division by $2\lambda^*$ gives $\rho_{gb}=\rho_{bulk}F(u)$.

### High barrier from a series

Expand the exponential in $F$ and integrate each power of $s$:

$$e^{-u}F(u)=\sum_{n=0}^{\infty}\frac{P_n}{2n+1},\qquad P_n=e^{-u}\frac{u^n}{n!}.$$

The weights $P_n$ form a Poisson distribution. Two of its averages follow by shifting the index of the exponential series:

$$\sum_n\frac{P_n}{n+1}=\frac{1-e^{-u}}{u},\qquad
\sum_n\frac{P_n}{(n+1)(n+2)}=\frac{1-(1+u)e^{-u}}{u^2}.$$

For every $n\ge0$,

$$\frac1{2(n+1)}\le\frac1{2n+1}\le\frac1{2(n+1)}+\frac1{(n+1)(n+2)} .$$

The left inequality follows from $2n+1\le2n+2$. The right one follows because the difference between the first two fractions is $1/[2(n+1)(2n+1)]$ and $2(2n+1)\ge n+2$. Averaging all three members and multiplying by $2u$ gives

$$1-e^{-u}\le 2u\,e^{-u}F(u)\le1+\frac2u .$$

Both bounds tend to 1 as $u\to\infty$. Therefore $F\simeq e^u/(2u)$, in agreement with the first derivation.

## 4. What each route assumes

Both routes use the premises of Section 1. They share the frozen acceptor profile, the depletion approximation, the linear dielectric, Boltzmann statistics and the resistance-free core. Their further premises differ.

| Step | First derivation | Second derivation |
|---|---|---|
| Electrostatics | Poisson's equation with $\phi=\phi'=0$ at the layer edge | Gauss's law, superposition and overall neutrality |
| Geometry | one boundary between two grains | a periodic row of identical, symmetric boundaries |
| State | steady current, first order in voltage | thermal equilibrium without current |
| Transport law | local conductivity proportional to $c(x)$ | Brownian motion of independent carriers |
| Link to resistance | uniform current density | Nernst–Einstein relation for long-time diffusion |
| High barrier | L'Hôpital's rule | bounds from a Poisson distribution |

The first route does not need equal grains: in a row of different boundaries the same current passes through each, and their resistances add. The second route needs the periodicity, because otherwise the steps of the walk differ in length and duration.

The first route also extends directly to a diffusivity $D(x)$ that varies near the core. The integrand $e^{W}$ is then multiplied by $D_\infty/D(x)$, where $D_\infty$ is the interior value.

## 5. Effect of the shared depletion approximation

The agreement of the two routes does not test a premise that both contain. The depletion approximation can be removed when the conducting carrier is also the species that compensates the acceptors, so that $zc_\infty=c_A$. The charge density is then $-ec_A(1-e^{-W})$.

Multiplying Poisson's equation by $d\phi/dx$ and integrating from the interior gives

$$\left(\frac{d\phi}{dx}\right)^2=\frac{2c_AkT}{z\varepsilon}\left(W-1+e^{-W}\right).$$

The layer now has no sharp edge, so the resistance in excess of the bulk is used. Changing the variable from $x$ to $W$ gives

$$\frac{r_{ex}}{2\lambda^*\rho_{bulk}}=\frac{I(u)}{2\sqrt u},\qquad
I(u)=\int_0^u\frac{e^{W}-1}{\sqrt{W-1+e^{-W}}}\,dW ,$$

where $\lambda^*$ still denotes $\sqrt{2\varepsilon\phi_0/(ec_A)}$. For large $u$,

$$I'(u)=\frac{e^u}{\sqrt u}\left[1+\frac1{2u}+O(u^{-2})\right].$$

The function $e^uu^{-1/2}(1+1/u)$ has the same derivative to this order. Consequently

$$\frac{r_{ex}}{2\lambda^*\rho_{bulk}}=\frac{e^u}{2u}\left[1+\frac1u+O(u^{-2})\right].$$

The leading result survives. The first correction is $1/u$ instead of the $1/(2u)$ contained in $F$. For this carrier, replacing $e^u/(2u)$ by $F$ therefore recovers half of the first correction. The other half comes from the carrier charge that the depletion approximation omits.

## 6. Evaluation for a model capacitor layer

The compiled lattice constants of tetragonal BaTiO$_3$ at 300 K are $a=$ 3.994 Å and $c=$ 4.034 Å (Wikipedia listing). The cell contains one Ti site. The model has an assumed acceptor fraction of 0.002 per Ti site and keeps this cell volume at the working temperature $T=$ 500 K. The acceptor density is then $c_A=$ 3.11 × 10¹⁹ cm$^{-3}$.

Further assumed parameters are a static relative permittivity $\varepsilon_r=$ 500, a core potential $\phi_0=$ 0.6 V and a boundary spacing $d=$ 500 nm. They give $\lambda^*=$ 32.7 nm, so the two layers of a boundary fit within one spacing.

The table treats holes with $z=1$ and doubly charged oxygen vacancies with $z=2$ as separate carriers in the same potential. Each resistivity ratio refers to the partial resistivity of that carrier.

| Quantity | $z=1$ | $z=2$ |
|---|---|---|
| $u$ | 13.9 | 27.9 |
| $\ell=\lambda^*/(2u)$ in nm | 1.17 | 0.586 |
| $e^u/(2u)$ | 4.01 × 10⁴ | 2.24 × 10¹⁰ |
| $F(u)$ | 4.17 × 10⁴ | 2.28 × 10¹⁰ |
| $2u\,e^{-u}F(u)$ | 1.04 | 1.02 |
| $r_{gb}/(\rho_{bulk}d)$ | 5450 | 2.98 × 10⁹ |

Both lengths $\ell$ exceed the two lattice constants. The doubled charge enters the exponent, so the same potential blocks the vacancies more strongly than the holes.

If the vacancies compensate the acceptors, Section 5 applies to them. The ratio of $r_{ex}$ to the leading form $2\lambda^*\rho_{bulk}e^u/(2u)$ is then 1.039, compared with 1.019 from $F$.

## 7. Barrier height from resistance

### From the temperature dependence

Let $\beta=1/(kT)$, and keep $\phi_0$, $c_A$ and $\varepsilon$ fixed as the temperature varies. Then $\lambda^*$ is fixed too, and the leading form gives

$$\frac{d}{d\beta}\ln\frac{r_{gb}}{\rho_{bulk}}=ze\phi_0-kT .$$

The activation energy of the boundary resistance thus exceeds that of the bulk resistivity by $ze\phi_0-kT$. For the holes of the model this difference is 0.557 eV, smaller than $e\phi_0$ by $kT$.

### From one resistance ratio

Let $Q=r_{gb}/(\rho_{bulk}d)$ be given, while $\phi_0$ is unknown. Since $\lambda^*$ also depends on $\phi_0$, write

$$\lambda^*=\Lambda\sqrt u,\qquad \Lambda=\sqrt{\frac{2\varepsilon kT}{z e^2c_A}} .$$

The leading form becomes $Q=(\Lambda/d)\,e^u/\sqrt u$, or

$$u-\tfrac12\ln u=\ln\frac{Qd}{\Lambda}.$$

The left side increases for $u>1/2$, so there is at most one solution in that range. With a given ratio $Q=$ 12000 for holes and the other parameters of the model, $\Lambda=$ 8.75 nm and $u=$ 14.8. The core potential is then $\phi_0=ukT/e=$ 0.637 V.